# Diffuse functions, inverse-overlap decay and the loss of density-matrix sparsity: a numerical check

```python
# Under test: decay of the inverse overlap G = S^-1 and the per-spin density matrix P on chains.
# Banded SPD A (half-bandwidth m, spectrum [a,b], kappa=b/a): |A^-1_ij| <= C0 q^(|i-j|/m) for i != j, and A^-1_ii <= 1/a,
#   q=(sqrt(kappa)-1)/(sqrt(kappa)+1), C0=(1+sqrt(kappa))^2/(2b)  (Demko-Moss-Smith).
# Gaussian chain (exponent alpha, spacing d, beta=alpha d^2, t=exp(-beta/2), S_n=t^(n^2)):
#   G_n=(-1)^n/D sum_m (-1)^m t^(m(m+1)+(2m+1)n), rate beta/2, kappa ~ exp(pi^2/(2 beta))/2.
# Compact(c)+diffuse(d) 1D model, H=-1/2 d2/dx2 - V1 cos(2 pi x/d), one filled band:
#   det(eS-H)=A e^2-B e+C, Delta=B^2-4AC, P(k)=adj(H-e1 S)/sqrt(Delta); rate of G = Im of the
#   nearest zero of A, rate of P = Im of the nearest zero of Delta. Atomic units throughout.
import numpy as np
import scipy.linalg as sla
from scipy import constants, integrate
from numpy.polynomial import chebyshev as cheb
from pyscf import gto, scf
pi = np.pi
BOHR_A = constants.physical_constants['Bohr radius'][0]*1e10
HARTREE_EV = constants.physical_constants['Hartree energy in eV'][0]
eps = 1e-6

def dms(a, b):
    r = np.sqrt(b/a)
    return (r-1)/(r+1), (1+r)**2/(2*b)

def bound_ratio(M, m):
    w = np.linalg.eigvalsh(M); q, C0 = dms(w[0], w[-1])
    i = np.arange(len(M)); dist = abs(i[:, None]-i[None, :])
    bnd = np.where(dist == 0, 1/w[0], C0*q**(dist/m))
    return (abs(np.linalg.inv(M))/bnd).max(), q, C0

# polynomial error of 1/x
a, b = 0.1, 3.0
q, C0 = dms(a, b); y = np.linspace(-1, 1, 100001)
for k in (0, 1, 4, 9):
    co = 2*(-q)**np.arange(k+1.0); co[k] /= 1-q*q; co[0] -= 1
    err = abs(1/((a+b)/2+(b-a)/2*y)-cheb.chebval(y, co)/np.sqrt(a*b)).max()
    assert abs(err/(C0*q**(k+1))-1) < 1e-8
print(f"1/x on [{a},{b}]: q={q:.5f} C0={C0:.4f} degree 9 max error={err:.5f}")
rng = np.random.default_rng(1)
M = rng.normal(size=(120, 120)); M = np.triu(np.tril(M+M.T, 3), -3)
M += (1.0-np.linalg.eigvalsh(M)[0])*np.eye(120)
ratio, q, C0 = bound_ratio(M, 3); assert ratio <= 1+1e-9
print(f"random band m=3, size 120: q={q:.4f} max |inverse|/bound={ratio:.4f}")

# nearest-neighbour chain
s = 0.45; col = np.zeros(401); col[:2] = 1, s
G = np.linalg.inv(sla.toeplitz(col))[200, 200:]
a, b = 1-2*s, 1+2*s; q, C0 = dms(a, b); n = np.arange(31)
assert np.allclose(G[:31], (-q)**n/np.sqrt(a*b), rtol=1e-8, atol=0)
print(f"tridiagonal s={s}: kappa={b/a:.2f} q={q:.5f} measured -G21/G20={-G[21]/G[20]:.5f}")
print(f"  prefactor G0={G[0]:.4f} bound C0={C0:.4f} rate ln(1/q)={-np.log(q):.4f} per site")
col[1] = np.exp(-0.5); low = np.linalg.eigvalsh(sla.toeplitz(col))[0]; assert low < 0
print(f"tridiagonal s={col[1]:.4f} (beta=1 truncated): lowest eigenvalue={low:.4f}")

# full Gaussian chain
d = 5.0; alphas = (0.04, 0.03, 0.02)
print(f"Gaussian chain d={d} bohr, threshold eps={eps:.0e}, 301 sites")
for al in alphas:
    be = al*d*d; t = np.exp(-be/2)
    mol = gto.M(atom=[('H', (0, 0, d*i)) for i in range(4)], unit='Bohr',
                basis={'H': [[0, [al, 1.0]]]}, verbose=0)
    assert np.allclose(mol.intor('int1e_ovlp')[0], t**(np.arange(4)**2), atol=1e-12)
    n = np.arange(301); col = np.exp(-be*n**2/2); S = sla.toeplitz(col)
    G = np.linalg.inv(S)[150, 150:]
    j = np.arange(60); D = np.sum((-1.0)**j*(2*j+1)*np.exp(-be*j*(j+1)/2))
    ser = np.array([(-1.0)**i/D*np.sum((-1.0)**j*np.exp(-be*(j*(j+1)+(2*j+1)*i)/2))
                    for i in range(100)])
    assert abs(ser-G[:100]).max() < 1e-7
    smin = 2*np.sum(col*(-1.0)**n)-1; kap = (2*col.sum()-1)/smin
    assert abs(np.linalg.cond(S)/kap-1) < 1e-2
    assert abs(kap/(0.5*np.exp(pi**2/(2*be)))-1) < 1e-6
    assert abs(D/((2*pi/be)**1.5*np.exp(-pi**2/(2*be)+be/8))-1) < 1e-8
    rate = np.log(abs(G[20]/G[21]))
    assert abs(rate/(be/2)-1) < 1e-3 and abs(rate*4*np.log(2*kap)/pi**2-1) < 1e-3
    nmeas = int(np.argmax(abs(G) < eps)); nform = 2/be*np.log(1/(eps*D))
    assert abs(nmeas-nform) <= 1.01
    m = next(i for i in range(1, 60) if 2*col[i+1:].sum() < 1e-3*smin)
    ratio, q, C0 = bound_ratio(sla.toeplitz(np.where(n <= m, col, 0)), m)
    assert ratio <= 1+1e-9 and -np.log(q)/m < 0.3*rate
    print(f"alpha={al} bohr^-2: beta={be:.2f} t={t:.4f} lowest S={smin:.3e} kappa={kap:.1f}")
    print(f"  1/D={1/D:.2f} G0={G[0]:.2f} rate={rate:.4f}/site decay length={d/rate:.1f} bohr"
          f" ({d/rate*BOHR_A:.2f} A)")
    print(f"  range measured={nmeas} formula={nform:.1f} sites; range of S itself="
          f"{int(np.argmax(col < eps))} sites")
    print(f"  bound: m={m} q={q:.4f} C0={C0:.1f} rate={-np.log(q)/m:.5f}/site"
          f" range={m*np.log(C0/eps)/-np.log(q):.0f} sites")

# compact + diffuse model
V1, ac, Gv = 0.5, 0.6, 2*pi/d

def element(a, b, R):
    p = a+b; mu = a*b/p; S = np.sqrt(2*np.sqrt(a*b)/p)*np.exp(-mu*R*R)
    return S, S*(mu*(1-2*mu*R*R)-V1*np.exp(-Gv**2/(4*p))*np.cos(Gv*b*R/p))

ga = lambda x, a: (2*a/pi)**0.25*np.exp(-a*x*x)
for a_, b_, R in ((ac, 0.03, 5.0), (0.03, ac, 10.0), (0.03, 0.03, 15.0)):
    f = lambda x: ga(x, a_)*ga(x-R, b_)
    Sq = integrate.quad(f, -40, 55, points=[0, R], limit=400, epsabs=1e-12)[0]
    Hq = integrate.quad(lambda x: f(x)*(2*a_*b_*x*(x-R)-V1*np.cos(Gv*x)), -40, 55,
                        points=[0, R], limit=400, epsabs=1e-12)[0]
    assert np.allclose(element(a_, b_, R), (Sq, Hq), atol=1e-9)

def bloch(k, ad):
    qq = (np.atleast_1d(k)[:, None]+2*pi*np.arange(-10, 10))/d
    g = [(2*a/pi)**0.25*np.sqrt(pi/a)*np.exp(-qq*qq/(4*a)) for a in (ac, ad)]
    S = np.empty((len(qq), 2, 2), qq.dtype); H = S.copy()
    for u, v in ((0, 0), (0, 1), (1, 1)):
        gg = g[u]*g[v]
        S[:, u, v] = S[:, v, u] = gg.sum(1)/d
        H[:, u, v] = H[:, v, u] = ((gg*qq*qq/2).sum(1)-V1/2*(
            g[u][:, 1:]*g[v][:, :-1]+g[u][:, :-1]*g[v][:, 1:]).sum(1))/d
    return S, H

def pencil(k, ad):
    S, H = bloch(k, ad)
    A = S[:, 0, 0]*S[:, 1, 1]-S[:, 0, 1]**2; C = H[:, 0, 0]*H[:, 1, 1]-H[:, 0, 1]**2
    B = H[:, 0, 0]*S[:, 1, 1]+H[:, 1, 1]*S[:, 0, 0]-2*H[:, 0, 1]*S[:, 0, 1]
    return {'A': (A, abs(S[:, 0, 0]*S[:, 1, 1])+abs(S[:, 0, 1])**2),
            'Delta': (B*B-4*A*C, abs(B)**2+4*abs(A*C)), 'BC': (B, C), 'SH': (S, H)}

def nearest_zero(name, ad):
    ks = np.linspace(0, 2*pi, 4001); step = 0.04*ad*d*d
    def wind(yy):
        ph = np.unwrap(np.angle(pencil(ks+1j*yy, ad)[name][0]))
        return round(abs(ph[-1]-ph[0])/(2*pi))
    hi = step
    while wind(hi) == 0:
        hi += step; assert hi < 2
    lo = hi-step
    for _ in range(5):
        mid = (lo+hi)/2
        lo, hi = (mid, hi) if wind(mid) == 0 else (lo, mid)
    val, sc = pencil(ks+1j*lo, ad)[name]; z = ks[np.argmin(abs(val)/sc)]+1j*lo
    for _ in range(30):
        f0, fp, fm = pencil(np.array([z, z+1e-6, z-1e-6]), ad)[name][0]
        z -= f0*2e-6/(fp-fm)
    assert abs(z.imag-lo) < 5e-3 and wind(0.97*z.imag) == 0
    return z

def slope(u, guess, power):
    n1, n2 = round(10/guess), round(22/guess)
    return np.log(abs(u[n1]/u[n2])*(n1/n2)**power)/(n2-n1)

# real-space ring diagonalisation against the closed k-space formula
N, ad = 120, 0.03
i = np.arange(N); R = d*(((i[None, :]-i[:, None]+N//2) % N)-N//2)
bl = [[element(u, v, R) for v in (ac, ad)] for u in (ac, ad)]
Sr = np.block([[x[0] for x in row] for row in bl]); Hr = np.block([[x[1] for x in row] for row in bl])
w, Cm = sla.eigh(Hr, Sr); Pr = Cm[:, :N]@Cm[:, :N].T
pe = pencil(2*pi*i/N, ad); (B, C), (S, H) = pe['BC'], pe['SH']; rt = np.sqrt(pe['Delta'][0])
X = H-(2*C/(B+rt))[:, None, None]*S
for got, form in ((Pr[0, :N], X[:, 1, 1]), (Pr[N, N:], X[:, 0, 0]), (Pr[0, N:], -X[:, 0, 1])):
    ref = np.fft.ifft(form/rt).real
    assert abs(got-ref).max() < 1e-7*abs(ref).max()
print(f"model V1={V1} Eh, alpha_c={ac} bohr^-2; ring of {N}, alpha_d={ad}: gap={w[N]-w[N-1]:.4f} Eh")

# frozen two-plane-wave reduction at the zone boundary
qj = np.arange(-15, 16, 2)*pi/d
Hp = np.diag(qj**2/2)-V1/2*(np.eye(16, k=1)+np.eye(16, k=-1))
c = np.exp(-qj**2/(4*ac)); c /= np.linalg.norm(c)
E = np.zeros(16); E[[7, 8]] = 2**-0.5; O = np.zeros(16); O[7], O[8] = 2**-0.5, -2**-0.5
sig = c@E; tau = np.sqrt(1-sig**2); cp = (E-sig*c)/tau
ec = c@Hp@c; Dp, Do, h = cp@Hp@cp-ec, O@Hp@O-ec, c@Hp@cp
Y = np.sort(np.roots([Do**2, -(2*Dp*Do+4*h*h), Dp**2+4*h*h]))
phS, phP = np.arctan(tau), np.arctan(tau*np.sqrt(Y[0])); th = 0.5*np.arctan(2*abs(h)/Dp)
print(f"frozen: sigma={sig:.4f} tau={tau:.4f} e_c={ec:.4f} Eh h={h:.4f} Eh")
print(f"  D_perp={Dp:.4f} Eh D_O={Do:.4f} Eh Y1={Y[0]:.4f} Y2={Y[1]:.4f}")
print(f"  phi_S={phS:.4f} phi_P={phP:.4f} rad; gamma/beta: S {2*phS/pi:.4f} P {2*phP/pi:.4f}")
print(f"  theta={th:.4f} rad, sin^2(theta)/tau^2={np.sin(th)**2/tau**2:.5f}")
K = 2048
for ad in alphas:
    be = ad*d*d; S, H = bloch(2*pi*np.arange(K)/K, ad)
    Li = np.linalg.inv(np.linalg.cholesky(S)); LT = Li.transpose(0, 2, 1)
    v = (LT@np.linalg.eigh(Li@H@LT)[1])[:, :, 0]
    Pdd = np.fft.ifft(v[:, 1]**2).real; Gdd = np.fft.ifft((LT@Li)[:, 1, 1]).real
    Mcc = np.fft.ifft(np.einsum('kj,kj->k', S[:, 0], v)**2).real
    zS, zP = nearest_zero('A', ad), nearest_zero('Delta', ad); gS, gP = zS.imag, zP.imag
    mS, mP, mM = slope(Gdd, gS, 0), slope(Pdd, gP, 0.5), slope(Mcc, gP, 0.5)
    assert abs(mS/gS-1) < 0.01 and abs(mP/gP-1) < 0.04 and abs(mM/gP-1) < 0.05
    assert mP > 1.2*mS and abs(zS.real-pi) < 1e-6 and abs(zP.real-pi) < 1e-6
    assert abs(gS*pi/(2*be*phS)-1) < 0.2*be and abs(gP*pi/(2*be*phP)-1) < 0.2*be
    amp = v[K//2, 1]**2
    assert abs(amp*S[K//2, 1, 1]*tau**2/np.sin(th)**2-1) < 1e-5
    assert abs(Pdd[20]) > 10*abs(Mcc[20])
    ev = np.linalg.eigvalsh(S); reach = lambda u: np.nonzero(abs(u[:K//2]) > eps)[0][-1]+1
    print(f"beta={be:.2f}: kappa={ev.max()/ev.min():.3e} S_dd(pi)={S[K//2,1,1]:.3e} P_dd(pi)={amp:.2f}")
    print(f"  gamma_S zero={gS:.4f} measured={mS:.4f} frozen={2*be*phS/pi:.4f} per cell")
    print(f"  gamma_P zero={gP:.4f} measured={mP:.4f} (SPS {mM:.4f}) frozen={2*be*phP/pi:.4f} per cell")
    print(f"  n=20: |P_dd|={abs(Pdd[20]):.2e} |SPS_cc|={abs(Mcc[20]):.2e}; range(cells) G {reach(Gdd)}"
          f" P {reach(Pdd)} SPS {reach(Mcc)}")

# collinear H2 chain, RHF
nm, bond, per = 14, 1.4, 7.0
print(f"RHF, {nm} collinear H2, bond={bond} bohr, period={per} bohr; blocks from molecule 3")
res = {}
for bas in ('6-31g', '6-31++g'):
    mol = gto.M(atom=[('H', (0, 0, per*i+o)) for i in range(nm) for o in (0, bond)],
                unit='Bohr', basis=bas, verbose=0)
    mf = scf.RHF(mol); mf.chkfile = None
    mf.conv_tol, mf.conv_tol_grad, mf.max_cycle = 1e-10, 1e-7, 100
    en = mf.kernel(); assert mf.converged and mf.mo_coeff.shape == (mol.nao, mol.nao)
    S = mol.intor('int1e_ovlp'); P = mf.make_rdm1()/2; nb = mol.nao//nm; loc = mol.ao_loc_nr()
    tight = np.zeros(mol.nao, bool)
    for ib in range(mol.nbas):
        tight[loc[ib]:loc[ib+1]] = mol.bas_exp(ib).min() > 0.1
    blk = lambda A, r: abs(A[3*nb:4*nb, (3+r)*nb:(4+r)*nb]).max()
    cov = (S@P@S)*np.outer(tight, tight); G = np.linalg.inv(S)
    res[bas] = (en, blk(P, 8), blk(cov, 8), np.mean(abs(P) > 1e-5))
    amin = min(mol.bas_exp(ib).min() for ib in range(mol.nbas))
    print(f"{bas}: functions={mol.nao} smallest exponent={amin:.4f} bohr^-2 kappa={np.linalg.cond(S):.3e}")
    print(f"  E/molecule={en/nm:.6f} Eh gap={mf.mo_energy[nm]-mf.mo_energy[nm-1]:.4f} Eh"
          f" fraction |P|>1e-5: {res[bas][3]:.3f}")
    for nme, A in (('S^-1', G), ('P', P), ('SPS tight', cov)):
        print(f"  max|{nme}| at 2,4,6,8 cells: "+" ".join(f"{blk(A, r):.2e}" for r in (2, 4, 6, 8)))
small, big = res['6-31g'], res['6-31++g']; dE = (small[0]-big[0])/nm
assert 0 < dE < 5e-3 and big[1] > 100*small[1] and big[2] < 0.05*big[1] and big[3] > small[3]
print(f"energy gain per H2={dE:.2e} Eh ({dE*HARTREE_EV*1e3:.1f} meV); P ratio at 8 cells={big[1]/small[1]:.2e}")
print("every check passed")
```

It prints:

```
1/x on [0.1,3.0]: q=0.69123 C0=6.9924 degree 9 max error=0.17411
random band m=3, size 120: q=0.6222 max |inverse|/bound=0.4579
tridiagonal s=0.45: kappa=19.00 q=0.62679 measured -G21/G20=0.62679
  prefactor G0=2.2942 bound C0=7.5573 rate ln(1/q)=0.4671 per site
tridiagonal s=0.6065 (beta=1 truncated): lowest eigenvalue=-0.2130
Gaussian chain d=5.0 bohr, threshold eps=1e-06, 301 sites
alpha=0.04 bohr^-2: beta=1.00 t=0.6065 lowest S=3.605e-02 kappa=69.5
  1/D=7.79 G0=5.29 rate=0.5000/site decay length=10.0 bohr (5.29 A)
  range measured=32 formula=31.7 sites; range of S itself=6 sites
  bound: m=4 q=0.7858 C0=17.4 rate=0.06028/site range=277 sites
alpha=0.03 bohr^-2: beta=0.75 t=0.6873 lowest S=8.036e-03 kappa=360.2
  1/D=27.05 G0=16.84 rate=0.3750/site decay length=13.3 bohr (7.06 A)
  range measured=46 formula=45.6 sites; range of S itself=7 sites
  bound: m=5 q=0.8999 C0=68.9 rate=0.02110/site range=855 sites
alpha=0.02 bohr^-2: beta=0.50 t=0.7788 lowest S=3.667e-04 kappa=9666.8
  1/D=407.71 G0=233.63 rate=0.2500/site decay length=20.0 bohr (10.58 A)
  range measured=80 formula=79.3 sites; range of S itself=8 sites
  bound: m=7 q=0.9798 C0=1389.3 rate=0.00291/site range=7238 sites
model V1=0.5 Eh, alpha_c=0.6 bohr^-2; ring of 120, alpha_d=0.03: gap=0.7102 Eh
frozen: sigma=0.9657 tau=0.2597 e_c=-0.0556 Eh h=-0.2381 Eh
  D_perp=1.8156 Eh D_O=0.5030 Eh Y1=2.4641 Y2=5.6508
  phi_S=0.2541 phi_P=0.3871 rad; gamma/beta: S 0.1617 P 0.2464
  theta=0.1282 rad, sin^2(theta)/tau^2=0.24253
beta=1.00: kappa=1.375e+03 S_dd(pi)=3.605e-02 P_dd(pi)=6.73
  gamma_S zero=0.1713 measured=0.1713 frozen=0.1617 per cell
  gamma_P zero=0.2626 measured=0.2574 (SPS 0.2568) frozen=0.2464 per cell
  n=20: |P_dd|=6.28e-03 |SPS_cc|=1.82e-05; range(cells) G 102 P 54 SPS 32
beta=0.75: kappa=6.715e+03 S_dd(pi)=8.036e-03 P_dd(pi)=30.18
  gamma_S zero=0.1267 measured=0.1267 frozen=0.1213 per cell
  gamma_P zero=0.1938 measured=0.1902 (SPS 0.1899) frozen=0.1848 per cell
  n=20: |P_dd|=8.34e-02 |SPS_cc|=4.70e-05; range(cells) G 147 P 79 SPS 42
beta=0.50: kappa=1.720e+05 S_dd(pi)=3.667e-04 P_dd(pi)=661.36
  gamma_S zero=0.0832 measured=0.0832 frozen=0.0809 per cell
  gamma_P zero=0.1271 measured=0.1249 (SPS 0.1247) frozen=0.1232 per cell
  n=20: |P_dd|=4.36e+00 |SPS_cc|=8.15e-05; range(cells) G 256 P 141 SPS 61
RHF, 14 collinear H2, bond=1.4 bohr, period=7.0 bohr; blocks from molecule 3
6-31g: functions=56 smallest exponent=0.1613 bohr^-2 kappa=4.768e+01
  E/molecule=-1.126671 Eh gap=0.7539 Eh fraction |P|>1e-5: 0.311
  max|S^-1| at 2,4,6,8 cells: 2.03e-01 4.05e-03 8.07e-05 1.61e-06
  max|P| at 2,4,6,8 cells: 6.52e-05 3.28e-07 2.59e-09 2.01e-11
  max|SPS tight| at 2,4,6,8 cells: 2.63e-04 2.36e-07 9.48e-10 7.89e-12
6-31++g: functions=84 smallest exponent=0.0360 bohr^-2 kappa=2.591e+05
  E/molecule=-1.126757 Eh gap=0.6681 Eh fraction |P|>1e-5: 0.900
  max|S^-1| at 2,4,6,8 cells: 3.10e+03 1.57e+03 7.34e+02 2.82e+02
  max|P| at 2,4,6,8 cells: 2.53e-02 1.40e-02 6.30e-03 3.02e-03
  max|SPS tight| at 2,4,6,8 cells: 2.96e-04 8.39e-06 3.96e-06 1.74e-06
energy gain per H2=8.61e-05 Eh (2.3 meV); P ratio at 8 cells=1.51e+08
every check passed
```
